# Why mass-velocity and Darwin terms belong only in first-order perturbation theory: verification in Python

```python
"""
Result under test: for a point nucleus the mass-velocity and Darwin operators
    H1 = -p^4/(8 c^2) + (pi Z/(2 c^2)) delta(r)
give a correct first-order energy, but H0 + H1 is unbounded below, and the
second-order sum for s states diverges linearly with the momentum cutoff:
    E2(K) = -(Z^5/(4 pi c^4)) [K + pi Z ln(K/Z) + O(Z)]   for 1s.
Symbols: H0 = p^2/2 - Z/r, Z nuclear charge, c speed of light (atomic units),
eps = (Z/c)^2, zeta exponent of a trial exponential, k momentum.
Internally lengths are in 1/Z and energies in Z^2 hartree; then
H = H0 + eps*H1 with Z = c = 1 inside H0 and H1.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants, integrate, linalg, special

Z = 20
c = 1 / constants.fine_structure
eps = (Z / c)**2
to_ev = constants.value("Hartree energy in eV")
print(f"nuclear charge Z = {Z}, speed of light c = {c:.6f} a.u.")
print(f"eps = (Z/c)^2 = {eps:.6f}")

# ---- expectation values of an exponential, by symbolic integration ----
r, zeta, x = sp.symbols("r zeta x", positive=True)
psi = sp.sqrt(zeta**3 / sp.pi) * sp.exp(-zeta * r)


def laplacian(f):
    return sp.diff(r * f, r, 2) / r


def integral(f):
    return sp.integrate(sp.expand(sp.simplify(4 * sp.pi * r**2 * f)),
                        (r, 0, sp.oo))


lap = laplacian(psi)
p4_mean = sp.simplify(integral(lap**2))
density0 = psi.subs(r, 0)**2
energy_def = (integral(-psi * lap / 2) - integral(psi**2 / r)
              + x * (-p4_mean / 8 + sp.pi * density0 / 2))
energy_formula = (zeta**2 / 2 - zeta
                  + x * (zeta**3 / 2 - sp.Rational(5, 8) * zeta**4))
assert sp.simplify(energy_def - energy_formula) == 0

# p^4 psi = regular function + contact term at the nucleus
regular = zeta**4 - 4 * zeta**3 / r
assert sp.simplify(laplacian(lap) / psi - regular) == 0
contact = sp.simplify((p4_mean - integral(psi**2 * regular)) / density0)
assert sp.simplify(contact - 8 * sp.pi * zeta) == 0

dirac_series = sp.series(sp.sqrt(1 - x) - 1, x, 0, 4).removeO()
coef1, coef2 = dirac_series.coeff(x, 2), dirac_series.coeff(x, 3)
first = sp.diff(energy_def, x).subs(zeta, 1)
assert sp.simplify(first - coef1) == 0
exact = (np.sqrt(1 - eps) - 1) / eps
mv1 = float(-p4_mean.subs(zeta, 1) / 8) * eps * Z**2
dar1 = float(sp.pi * density0.subs(zeta, 1) / 2) * eps * Z**2
e_first = -0.5 + float(first) * eps
print(f"1s mass-velocity, first order = {mv1:.6f} hartree")
print(f"1s Darwin, first order        = {dar1:.6f} hartree")
print(f"nonrelativistic 1s energy     = {-0.5 * Z**2:.6f} hartree")
print(f"energy through first order    = {e_first * Z**2:.6f} hartree")
print(f"exact Dirac 1s energy         = {exact * Z**2:.6f} hartree"
      f" = {exact * Z**2 * to_ev:.3f} eV")
print(f"exact c^-4 term = {float(coef2):.4f} Z^6/c^4"
      f" = {float(coef2) * eps**2 * Z**2:.6f} hartree")

# ---- minimizing over the exponent: local minimum, barrier, collapse ----
trial = sp.lambdify((zeta, x), energy_def, "numpy")


def stationary(e):
    roots = np.roots([-2.5 * e, 1.5 * e, 1.0, -1.0])
    return sorted(z.real for z in roots if abs(z.imag) < 1e-6 and z.real > 0)


t_min, t_top = stationary(eps)
h = 1e-4
for t in (t_min, t_top):
    assert abs(trial(t + h, eps) - trial(t - h, eps)) / (2 * h) < 1e-6
e_min = trial(t_min, eps)
assert trial(t_min + 0.05, eps) > e_min < trial(t_min - 0.05, eps)
assert abs(e_min - exact) > 4 * abs(e_first - exact)
print(f"local minimum: zeta/Z = {t_min:.5f},"
      f" energy = {e_min * Z**2:.6f} hartree")
print(f"error of first order  = {(e_first - exact) * Z**2:+.6f} hartree")
print(f"error of the minimum  = {(e_min - exact) * Z**2:+.6f} hartree")
print(f"barrier top: zeta/Z = {t_top:.4f},"
      f" energy = {trial(t_top, eps) * Z**2:.2f} hartree")
for t in (6, 10, 20):
    print(f"trial energy at zeta/Z = {t:2d}: {trial(t, eps) * Z**2:.4e} hartree")
assert trial(20, eps) < trial(10, eps) < trial(6, eps) < e_min
t_crit = (9 + np.sqrt(21)) / 10
eps_crit = (t_crit - 1) / (2.5 * t_crit**3 - 1.5 * t_crit**2)
assert len(stationary(0.999 * eps_crit)) == 2
assert len(stationary(1.001 * eps_crit)) == 0
print(f"no local minimum above Z = {c * np.sqrt(eps_crit):.2f}")

# ---- distant wave packets at the 1s energy: approximate eigenstates ----
p_deg = np.sqrt(2 * (1 + np.sqrt(1 + eps)) / eps)
print(f"free momentum degenerate with 1s = {p_deg * np.sqrt(eps):.5f} c")
residuals = []
for width in (100.0, 1000.0, 10000.0):
    s = np.linspace(-7, 7, 4001)
    weight = np.exp(-s**2)
    k = p_deg + s / width
    kinetic = k**2 / 2 - eps * k**4 / 8 + 0.5
    distance = 10 * width + s * width
    bound = (np.sqrt(np.sum(weight * kinetic**2) / np.sum(weight))
             + np.sqrt(np.sum(weight / distance**2) / np.sum(weight)))
    residuals.append(bound)
    print(f"packet width {width / Z:6.1f} bohr:"
          f" residual below {bound * Z**2:.4f} hartree")
assert residuals[1] < 0.11 * residuals[0]
assert residuals[2] < 0.11 * residuals[1]


# ---- Gaussian bases: collapse of H0 + H1, stability of Dirac ----
def gaussian_matrices(l, n):
    a = 0.005 * 2.0**np.arange(n)
    A, B = a[:, None], a[None, :]
    P = A + B

    def moment(m):
        return special.gamma((m + 1) / 2) / (2 * P**((m + 1) / 2))

    q = 2 * l + 2
    S = moment(q)
    T = (2 * l + 3) * A * B / P * S
    P4 = 4 * (2 * l + 3) * (2 * l + 5) * (A * B / P)**2 * S
    V = -moment(q - 1)
    if l == 0:
        H1 = -P4 / 8 + 1 / 8          # Darwin: (pi/2) * 1/(4 pi)
    else:
        H1 = -P4 / 8 - moment(q - 3) / 2   # spin-orbit, j = 1/2, l = 1
    W = -4 * A * B * moment(3)        # gradient-V-gradient, used for l = 0
    scale = 1 / np.sqrt(np.diag(S))
    scale = np.outer(scale, scale)
    return [M * scale for M in (S, T, V, H1, W, P4)]


for l in (0, 1):                      # closed forms against quadrature
    mats = gaussian_matrices(l, 10)
    a, b = 0.005 * 2.0**7, 0.005 * 2.0**9

    def g(y, e):
        return y**l * np.exp(-e * y * y)

    def lap_g(y, e):
        return (4 * e * e * y * y - 2 * e * (2 * l + 3)) * g(y, e)

    def radial(f):
        return integrate.quad(lambda y: y * y * f(y), 0, 12, limit=200,
                              epsabs=1e-12)[0]

    norm = np.sqrt(radial(lambda y: g(y, a)**2) * radial(lambda y: g(y, b)**2))
    t_quad = radial(lambda y: -g(y, a) * lap_g(y, b) / 2) / norm
    p4_quad = radial(lambda y: lap_g(y, a) * lap_g(y, b)) / norm
    assert abs(t_quad / mats[1][7, 9] - 1) < 1e-6
    assert abs(p4_quad / mats[5][7, 9] - 1) < 1e-6

print("Gaussians, largest exponent (bohr^-2), lowest H0, lowest H0+H1,"
      " Dirac (hartree)")
for n in (8, 10, 12, 16, 22):
    S, T, V, H1, W, _ = gaussian_matrices(0, n)
    e0 = linalg.eigh(T + V, S, eigvals_only=True)[0]
    e_bad = linalg.eigh(T + V + eps * H1, S, eigvals_only=True)[0]
    big = np.block([[V, T], [T, eps * W / 4 - T]])
    metric = linalg.block_diag(S, eps * T / 2)
    e_dirac = linalg.eigh(big, metric, eigvals_only=True)[n]
    assert e0 > -0.5 - 1e-7
    print(f"{n:3d} {0.005 * 2.0**(n - 1) * Z**2:12.1f} {e0 * Z**2:12.5f}"
          f" {e_bad * Z**2:14.5e} {e_dirac * Z**2:12.5f}")
assert e_bad < -1000
assert abs(e_dirac - exact) < 2e-5    # finite-basis error, shift is 100x larger

# ---- coupling of 1s to Coulomb waves: closed form against quadrature ----


def sommerfeld(k):
    return (2 * np.pi / k) / (-np.expm1(-2 * np.pi / k))


def bracket(k):
    return 1 - 4 * np.exp(-2 * np.arctan(k) / k) / (1 + k * k)


nodes, weights = np.polynomial.legendre.leggauss(14)
for k in (0.5, 2.0, 6.0):
    def wave(y):
        value = mp.re(mp.coulombf(0, -1 / k, k * y))
        return np.sqrt(2 / np.pi) * float(value)

    p4_element = 0.0
    for left in range(36):
        for node, wt in zip(nodes, weights):
            y = left + (node + 1) / 2
            p4_element += (wt / 2 * (k * k + 2 / y) * wave(y)
                           * (-1 + 2 / y) * 2 * y * np.exp(-y))
    darwin_element = wave(1e-6) / 1e-6 / 4
    numeric = -p4_element / 8 + darwin_element
    closed = -np.sqrt(2 / np.pi * sommerfeld(k)) * k / 4 * bracket(k)
    assert abs(numeric - closed) < 1e-5 * (1 + abs(closed))
    print(f"coupling at k/Z = {k:.1f}: quadrature {numeric:.6f},"
          f" closed form {closed:.6f} (scaled units)")


# ---- second-order sum by diagonalization in a spherical box ----
def second_order(energies, vectors, operator):
    w = vectors.T @ (operator @ vectors[:, 0])
    return np.sum(w[1:]**2 / (energies[0] - energies[1:]))


def cin(y):
    safe = np.where(y > 0, y, 1.0)
    value = np.euler_gamma + np.log(safe) - special.sici(safe)[1]
    return np.where(y > 0, value, 0.0)


radius = 15.0
cuts, sums = [], []
print("1s second order: cutoff K/Z, mass-velocity only, Darwin only,"
      " both (Z^6/c^4), both (hartree)")
for n in (100, 200, 400, 800):
    j = np.arange(1, n + 1)
    k = j * np.pi / radius
    inverse_r = (cin((j[:, None] + j) * np.pi)
                 - cin(abs(j[:, None] - j) * np.pi)) / radius
    energies, vectors = linalg.eigh(np.diag(k**2 / 2) - inverse_r)
    mass_velocity = np.diag(-k**4 / 8)
    darwin = np.outer(k, k) * (2 / radius) / 8
    row = [second_order(energies, vectors, op) for op in
           (mass_velocity, darwin, mass_velocity + darwin)]
    cuts.append((n + 0.5) * np.pi / radius)
    sums.append(row)
    print(f"{cuts[-1]:8.2f} {row[0]:10.4f} {row[1]:10.4f} {row[2]:10.4f}"
          f" {row[2] * eps**2 * Z**2:10.5f}")

growth = np.array(sums[3]) - np.array(sums[2])
continuum = -integrate.quad(
    lambda k: sommerfeld(k) * k * k / (k * k + 1) * bracket(k)**2,
    cuts[2], cuts[3])[0] / (4 * np.pi)
asymptotic = -(cuts[3] - cuts[2]
               + np.pi * np.log(cuts[3] / cuts[2])) / (4 * np.pi)
# sharp basis truncation leaves relative corrections of order ln(K)/K
assert abs(growth[2] / continuum - 1) < 0.03
assert abs(continuum / asymptotic - 1) < 0.01
assert abs(growth[0] / (4 * asymptotic) - 1) < 0.03
assert abs(growth[1] / asymptotic - 1) < 0.03
print(f"growth over last doubling: box {growth[2]:.4f},"
      f" continuum integral {continuum:.4f},")
print(f"    asymptotic law {asymptotic:.4f} (Z^6/c^4)")
print(f"growth ratio mass-velocity only / Darwin only ="
      f" {growth[0] / growth[1]:.4f}")

# ---- same Gaussian exponents: 1s diverges, 2p(j=1/2) converges ----
print("Gaussians, second order of 1s and of 2p(j=1/2) (Z^6/c^4)")
table = []
for n in (16, 18, 20, 22):
    pair = []
    for l in (0, 1):
        S, T, V, H1, _, _ = gaussian_matrices(l, n)
        energies, vectors = linalg.eigh(T + V, S)
        pair.append(second_order(energies, vectors, H1))
    table.append(pair)
    print(f"{n:3d} {pair[0]:12.4f} {pair[1]:12.6f}")
first_2p = vectors[:, 0] @ H1 @ vectors[:, 0]
assert abs(first_2p + 5 / 128) < 1e-4
steps = np.diff(np.array(table), axis=0)
ratio_s, ratio_p = np.abs(steps[2] / steps[1])
assert ratio_s > 1.6 and ratio_p < 0.7
print(f"ratio of last two increments: 1s {ratio_s:.3f}, 2p {ratio_p:.3f}")

print("finished without a failed check")
```

Running it gives:

```
nuclear charge Z = 20, speed of light c = 137.035999 a.u.
eps = (Z/c)^2 = 0.021301
1s mass-velocity, first order = -5.325135 hartree
1s Darwin, first order        = 4.260108 hartree
nonrelativistic 1s energy     = -200.000000 hartree
energy through first order    = -201.065027 hartree
exact Dirac 1s energy         = -201.076523 hartree = -5471.571 eV
exact c^-4 term = -0.0625 Z^6/c^4 = -0.011343 hartree
local minimum: zeta/Z = 1.02364, energy = -201.165615 hartree
error of first order  = +0.011496 hartree
error of the minimum  = -0.089092 hartree
barrier top: zeta/Z = 4.0765, energy = 511.01 hartree
trial energy at zeta/Z =  6: -1.1812e+03 hartree
trial energy at zeta/Z = 10: -3.2991e+04 hartree
trial energy at zeta/Z = 20: -7.4594e+05 hartree
no local minimum above Z = 43.86
free momentum degenerate with 1s = 2.00529 c
packet width    5.0 bohr: residual below 39.6771 hartree
packet width   50.0 bohr: residual below 3.9677 hartree
packet width  500.0 bohr: residual below 0.3968 hartree
Gaussians, largest exponent (bohr^-2), lowest H0, lowest H0+H1, Dirac (hartree)
  8        256.0   -191.08026   -1.91493e+02   -191.53356
 10       1024.0   -198.51034   -1.99398e+02   -199.35794
 12       4096.0   -199.79195   -2.01130e+02   -200.80423
 16      65536.0   -199.99653   -2.42662e+06   -201.06892
 22    4194304.0   -199.99999   -1.12188e+10   -201.07645
coupling at k/Z = 0.5: quadrature -0.176475, closed form -0.176475 (scaled units)
coupling at k/Z = 2.0: quadrature -0.531765, closed form -0.531764 (scaled units)
coupling at k/Z = 6.0: quadrature -1.417322, closed form -1.417320 (scaled units)
1s second order: cutoff K/Z, mass-velocity only, Darwin only, both (Z^6/c^4), both (hartree)
   21.05    -7.7514    -2.0056    -1.9060   -0.34592
   41.99   -15.2596    -3.9189    -3.7581   -0.68204
   83.88   -29.3844    -7.4758    -7.2706   -1.31951
  167.66   -56.8043   -14.3470   -14.1133   -2.56136
growth over last doubling: box -6.8427, continuum integral -6.8371,
    asymptotic law -6.8398 (Z^6/c^4)
growth ratio mass-velocity only / Darwin only = 3.9906
Gaussians, second order of 1s and of 2p(j=1/2) (Z^6/c^4)
 16      -4.4960    -0.066139
 18      -8.6896    -0.066604
 20     -16.8967    -0.066834
 22     -33.1344    -0.066949
ratio of last two increments: 1s 1.978, 2p 0.500
finished without a failed check
```
